# Quarter-Power Dependence of Electron Density on Hydrogen Pressure in Oxides: verification in Python

```python
"""Hydrogen as the only donor in an oxide in equilibrium with H2 gas.
Result under test: n = sqrt(Nc*Ns*z*exp(-dE/kT)) * a**(1/4), so n ~ p**(1/4).
n: free electrons; Nc: band density; Ns: hydrogen sites; z: proton spin factor;
dE: energy of (1/2 H2 -> H+ on a site + electron at band edge);
a = p*lambda^3/(kT*Zrot): activity of H2; p: H2 partial pressure.
eta = (Fermi level - band edge)/kT. Densities in cm^-3, energies in eV.
"""
import numpy as np
from scipy import constants as c
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, gammaln

# Rough or chosen model inputs
T, T_room = 600.0, 300.0
mass, hole_mass, gap, eps_r = 0.34, 3.0, 3.1, 10.0
dE, Ns, z = 0.40, 5e22, 2.0
bond_nm, vib_H2, bend = 0.074, 0.54, 0.10
sigma, tail_N, tail_w = 0.10, 2e18, 0.015
background, film_nm, D0, E_diff = 1e16, 50.0, 1e-3, 1.0

kB = c.k / c.e
kT, kTr = kB * T, kB * T_room
torr = c.atm / 760
m_H = c.m_p + c.m_e


def wavelength(m, temp):
    return c.h / np.sqrt(2 * np.pi * m * c.k * temp)


def band_density(m_rel, temp):
    return 2 / wavelength(m_rel * c.m_e, temp)**3 * 1e-6


Nc, Nv = band_density(mass, T), band_density(hole_mass, T)
Nc_room = band_density(mass, T_room)
B_rot = c.hbar**2 / (m_H * (bond_nm * 1e-9)**2) / c.e
J = np.arange(60)
Zrot = np.sum(np.where(J % 2, 3, 1) * (2*J + 1) * np.exp(-B_rot*J*(J+1)/kT))
lam_H2 = wavelength(2 * m_H, T)
Eb = c.value('Rydberg constant times hc in eV') * mass / eps_r**2


def activity(p):
    return p * torr * lam_H2**3 / (c.k * T * Zrot)


def n_law(p, energy=dE):
    return np.sqrt(Nc * Ns * z * np.exp(-energy / kT)) * activity(p)**0.25


t = np.arange(0, 14, 0.01)


def fermi(eta):
    """Normalized Fermi-Dirac integral of order 1/2, and its derivative."""
    f = expit(eta - t*t)
    pref = 4 / np.sqrt(np.pi) * 0.01
    return pref * np.sum(t*t*f), pref * np.sum(t*t*f*expit(t*t - eta))


u = np.linspace(-8, 8, 801)
gauss = np.exp(-u*u/2)
gauss /= gauss.sum()
depth = np.arange(0, 0.6, 0.0005)
tail_weight = np.exp(-depth/tail_w) / tail_w * 0.0005
tail_weight[0] /= 2


def solve(p, energy=dE, binding=None, minus_level=None, acceptors=0.0,
          spread=0.0, tail=0.0, band_gap=gap):
    """Charge balance with Fermi-Dirac electrons and finite site filling.
    minus_level: (+/-) charge transition level relative to the band edge."""
    energies = energy + spread*u if spread else np.array([energy])
    weights = gauss if spread else np.array([1.0])

    def densities(eta):
        x = z * np.sqrt(activity(p)) * np.exp(-energies/kT - eta)
        x0 = 0*x if binding is None else 2*x*np.exp(eta + binding/kT)
        xm = 0*x if minus_level is None else x*np.exp(2*eta - 2*minus_level/kT)
        free = 1 + x + x0 + xm
        plus, neutral, minus = [Ns*np.sum(weights*q/free) for q in (x, x0, xm)]
        n = Nc * fermi(eta)[0]
        trapped = tail * np.sum(tail_weight * expit(eta + depth/kT))
        holes = Nv * np.exp(-band_gap/kT - eta)
        return n, plus, neutral, minus, trapped, holes

    def excess(eta):
        n, plus, _, minus, trapped, holes = densities(eta)
        return n + minus + trapped + acceptors - plus - holes

    eta = brentq(excess, -40, 40, xtol=1e-13, rtol=1e-13)
    n, plus, neutral, minus, trapped, holes = densities(eta)
    return dict(n=n, eta=eta, plus=plus, neutral=neutral, minus=minus,
                trapped=trapped, holes=holes, total=plus + neutral + minus)


def slope(p, key='n', **options):
    h = 0.02
    hi, lo = [solve(p*np.exp(q), **options)[key] for q in (h, -h)]
    return np.log(hi/lo) / (2*h)


def close(value, reference, tolerance):
    assert abs(value/reference - 1) < tolerance, (value, reference)


# Translational partition function from the levels of a particle in a box
box = 50.0  # box length in thermal wavelengths
levels = np.arange(1, 2000)
close(np.sum(np.exp(-np.pi*levels**2/(4*box**2))), box - 0.5, 1e-10)


# Exact count for a closed system: H2 molecules, proton sites, electron states
def counted_mean(molecules, q=6.25e27, sites=1e9, states=1e8):
    N = np.arange(0, 20001, 2.0)
    gas = molecules - N/2
    logw = (-2*gammaln(N+1) - gammaln(sites-N+1) - gammaln(states-N+1)
            + gas*np.log(q) - gammaln(gas+1))
    w = np.exp(logw - logw.max())
    return np.sum(N*w)/w.sum(), np.sqrt(sites*states*np.sqrt(molecules/q))


count1, law1 = counted_mean(1e7)
count2, law2 = counted_mean(1.6e8)
count_slope = np.log(count2/count1) / np.log(16)
close(count1, law1, 1e-3)
close(count2, law2, 1e-3)
assert abs(count_slope - 0.25) < 1e-3

# Main law against the full charge balance
pressures = [0.01, 1.0, 100.0]
base = [solve(p) for p in pressures]
for p, b in zip(pressures, base):
    close(b['n'], n_law(p), 0.006)
    assert abs(slope(p) - 0.25) < 0.002
n1 = n_law(1.0)

# Neutral hydrogen changes the total but not the free-electron law
deep = solve(1.0, binding=0.4)
close(deep['n'], n1, 0.003)
close(deep['neutral'], 2*n1**2/Nc*np.exp(0.4/kT), 0.005)
deep_n_slope = slope(1.0, binding=0.4)
deep_total_slope = slope(1.0, key='total', binding=0.4)
assert abs(deep_n_slope - 0.25) < 0.001
expected = (0.25*deep['plus'] + 0.5*deep['neutral']) / deep['total']
assert abs(deep_total_slope - expected) < 0.001

# Holes, tested in a narrow-gap case where they matter
ni2 = Nc*Nv*np.exp(-0.7/kT)
n_pair = np.sqrt(ni2 + n1**2)
close(solve(1.0, band_gap=0.7)['n'], n_pair, 0.005)
assert abs(slope(1.0, band_gap=0.7) - 0.25*(1-ni2/n_pair**2)) < 0.002

# Fixed acceptors (positive) or donors (negative)
fixed = {}
for A in (1e18, -background):
    n = (-A + np.sqrt(A*A + 4*n1**2))/2
    m = 0.5*(n+A)/(2*n+A)
    close(solve(1.0, acceptors=A)['n'], n, 0.005)
    assert abs(slope(1.0, acceptors=A) - m) < 0.002
    fixed[A] = (n, m)

# Negative hydrogen with its transition level 0.3 eV below the band edge
r_minus = (n1/Nc)**2 * np.exp(0.6/kT)
n_minus = n1/np.sqrt(1+r_minus)
m_minus = slope(1.0, minus_level=-0.3)
close(solve(1.0, minus_level=-0.3)['n'], n_minus, 0.005)
assert abs(m_minus - 0.25/(1+r_minus)) < 0.001

# Degenerate electrons, reached with an exothermic model donor
deg = solve(1.0, energy=-0.4)
F, dF = fermi(deg['eta'])
s = dF/F
m_deg = slope(1.0, energy=-0.4)
assert abs(m_deg - 0.5*s/(1+s)) < 0.003
assert m_deg < 0.22

# Site disorder and band-tail trapping
disorder = np.exp(sigma**2/(4*kT**2))
close(solve(1.0, spread=sigma)['n'], n1*disorder, 0.01)
m_dis = slope(1.0, spread=sigma)
tau = tail_N/Nc/(1-tail_w/kT)
close(solve(1.0, tail=tail_N)['n'], n1/np.sqrt(1+tau), 0.01)
m_tail = slope(1.0, tail=tail_N)
assert abs(m_dis - 0.25) < 0.003 and abs(m_tail - 0.25) < 0.003

# Screening: potential of the cloud at its ion, then self-consistent density
cloud = quad(lambda r: 0.3**2*np.exp(-0.3*r), 0, np.inf)[0]
close(cloud, 0.3, 1e-8)
bjerrum = c.e/(4*np.pi*c.epsilon_0*eps_r*kT)*1e9


def coupling(n):
    return bjerrum*np.sqrt(8*np.pi*bjerrum*n*1e-21)


def screened(p):
    n0 = n_law(p)
    return brentq(lambda n: 2*np.log(n/n0) - coupling(n), n0, 3*n0)


screen = []
for p in (1.0, 100.0):
    n = screened(p)
    m = 0.25/(1-coupling(n)/4)
    numeric = np.log(screened(p*1.01)/screened(p/1.01))/(2*np.log(1.01))
    assert abs(m-numeric) < 1e-4
    screen.append((n/n_law(p), coupling(n), m))


# Quench: total hydrogen is frozen, ionization adjusts at room temperature
def quenched(p):
    n = n_law(p)
    total = n + 2*n*n/Nc*np.exp(Eb/kT)
    K = Nc_room/2*np.exp(-Eb/kTr)
    return total, (-K + np.sqrt(K*K+4*K*total))/2


quench = [quenched(p) for p in pressures]
shallow = solve(1.0, binding=Eb)
close(quench[1][0], shallow['total'], 0.005)
eta_r = brentq(lambda e: Nc_room*fermi(e)[0]
               - quench[1][0]/(1+2*np.exp(e+Eb/kTr)), -30, 10)
close(quench[1][1], Nc_room*fermi(eta_r)[0], 0.02)
quench_slope = np.log(quench[2][1]/quench[0][1])/np.log(1e4)


def diffusion_time(energy_kT):
    return (film_nm*1e-7)**2/(D0*np.exp(-E_diff/energy_kT))


print(f"T anneal, room = {T:.0f}, {T_room:.0f} K; kT = {kT:.5f}, {kTr:.5f} eV")
print(f"electron, hole mass = {mass}, {hole_mass} m_e; permittivity = {eps_r}")
print(f"gap = {gap} eV; dE = {dE} eV; Ns = {Ns:.2e} cm^-3; z = {z:.0f}")
print(f"H2 bond = {bond_nm} nm; rotational B = {B_rot*1000:.3f} meV")
print(f"H2 thermal wavelength = {lam_H2*1e9:.5f} nm; Zrot = {Zrot:.3f}")
print(f"Nc 600 K, 300 K = {Nc:.4e}, {Nc_room:.4e} cm^-3")
print(f"1 Torr = {torr:.3f} Pa; H2 activity at 1 Torr = {activity(1):.4e}")
print(f"sqrt activity at 1 Torr = {np.sqrt(activity(1)):.4e}")
print(f"exp(-dE/kT) = {np.exp(-dE/kT):.4e}")
print(f"n^2 at 1 Torr = {n1**2:.4e} cm^-6")
for p, b in zip(pressures, base):
    print(f"p = {p:g} Torr: n law, solver = {n_law(p):.4e}, {b['n']:.4e} cm^-3")
    print(f"  local slope = {slope(p):.5f}; n/Nc = {n_law(p)/Nc:.5f}")
print(f"n law at 1 Torr = {n1*c.value('Bohr radius')**3*1e6:.4e} bohr^-3")
print(f"exact count: N = {count1:.2f}, {count2:.2f}; law {law1:.1f}, {law2:.1f}")
print(f"exact-count slope for 16-fold gas = {count_slope:.5f}")
print(f"holes at 1 Torr, gap 3.1 eV = {base[1]['holes']:.2e} cm^-3")
print(f"test gap 0.7 eV: n = {n_pair:.3e} cm^-3, "
      f"slope = {slope(1,band_gap=0.7):.4f}")
print(f"H0 binding 0.4 eV: H0/H+ = {deep['neutral']/deep['plus']:.2f}")
print(f"  slope of n, total H = {deep_n_slope:.4f}, {deep_total_slope:.4f}")
print(f"hydrogenic binding = {Eb*1000:.2f} meV; "
      f"H0/H+ at 1 Torr = {shallow['neutral']/shallow['plus']:.4f}")
for A, (n, m) in fixed.items():
    print(f"net acceptors {A:.1e} cm^-3: n = {n:.3e} cm^-3, slope = {m:.4f}")
print(f"H-/n, level at band edge = {(n1/Nc)**2:.2e}")
print(f"H-/n, level 0.3 eV below = {r_minus:.3f}; slope = {m_minus:.4f}")
print(f"degenerate test dE = -0.4 eV: n = {deg['n']:.3e} cm^-3")
print(f"  eta = {deg['eta']:.3f}; s = {s:.4f}; slope = {m_deg:.4f}")
print(f"site spread = {sigma} eV: n factor = {disorder:.3f}, slope = {m_dis:.4f}")
print(f"tail density = {tail_N:.1e} cm^-3; width = {tail_w*1000:.1f} meV")
print(f"  tau = {tau:.4f}; n factor = {1/np.sqrt(1+tau):.4f}; "
      f"slope = {m_tail:.4f}")
print(f"Bjerrum length at 600 K = {bjerrum:.3f} nm")
for p, (factor, lk, m) in zip((1, 100), screen):
    print(f"screening {p} Torr: n factor = {factor:.3f}, "
          f"l*kappa = {lk:.3f}, slope = {m:.4f}")
print(f"two proton bends {bend} eV: n factor = {1/(1-np.exp(-bend/kT)):.4f}")
print(f"H2 vibration {vib_H2} eV: excited weight = {np.exp(-vib_H2/kT):.2e}")
print(f"film = {film_nm:.0f} nm; D0 = {D0:.1e} cm^2/s; barrier = {E_diff} eV")
print(f"diffusion time 600 K, 300 K = {diffusion_time(kT):.2f}, "
      f"{diffusion_time(kTr):.2e} s")
for p, (total, n) in zip(pressures, quench):
    print(f"quench {p:g} Torr: total H = {total:.3e}, n = {n:.3e} cm^-3, "
          f"ionized = {n/total:.3f}")
print(f"mean slope after quench, 0.01 to 100 Torr = {quench_slope:.4f}")
print("tests ok")
```

Output:

```
T anneal, room = 600, 300 K; kT = 0.05170, 0.02585 eV
electron, hole mass = 0.34, 3.0 m_e; permittivity = 10.0
gap = 3.1 eV; dE = 0.4 eV; Ns = 5.00e+22 cm^-3; z = 2
H2 bond = 0.074 nm; rotational B = 7.574 meV
H2 thermal wavelength = 0.05020 nm; Zrot = 14.339
Nc 600 K, 300 K = 1.4071e+19, 4.9750e+18 cm^-3
1 Torr = 133.322 Pa; H2 activity at 1 Torr = 1.4200e-10
sqrt activity at 1 Torr = 1.1916e-05
exp(-dE/kT) = 4.3666e-04
n^2 at 1 Torr = 7.3220e+33 cm^-6
p = 0.01 Torr: n law, solver = 2.7059e+16, 2.7050e+16 cm^-3
  local slope = 0.24992; n/Nc = 0.00192
p = 1 Torr: n law, solver = 8.5569e+16, 8.5477e+16 cm^-3
  local slope = 0.24973; n/Nc = 0.00608
p = 100 Torr: n law, solver = 2.7059e+17, 2.6968e+17 cm^-3
  local slope = 0.24916; n/Nc = 0.01923
n law at 1 Torr = 1.2680e-08 bohr^-3
exact count: N = 1999.68, 3999.65; law 2000.0, 4000.0
exact-count slope for 16-fold gas = 0.25003
holes at 1 Torr, gap 3.1 eV = 5.54e-04 cm^-3
test gap 0.7 eV: n = 1.190e+17 cm^-3, slope = 0.1290
H0 binding 0.4 eV: H0/H+ = 27.88
  slope of n, total H = 0.2497, 0.4913
hydrogenic binding = 46.26 meV; H0/H+ at 1 Torr = 0.0298
net acceptors 1.0e+18 cm^-3: n = 7.269e+15 cm^-3, slope = 0.4964
net acceptors -1.0e+16 cm^-3: n = 9.071e+16 cm^-3, slope = 0.2354
H-/n, level at band edge = 3.70e-05
H-/n, level 0.3 eV below = 4.053; slope = 0.0494
degenerate test dE = -0.4 eV: n = 7.824e+19 cm^-3
  eta = 3.550; s = 0.3674; slope = 0.1343
site spread = 0.1 eV: n factor = 2.548, slope = 0.2493
tail density = 2.0e+18 cm^-3; width = 15.0 meV
  tau = 0.2002; n factor = 0.9128; slope = 0.2499
Bjerrum length at 600 K = 2.785 nm
screening 1 Torr: n factor = 1.121, l*kappa = 0.228, slope = 0.2651
screening 100 Torr: n factor = 1.238, l*kappa = 0.426, slope = 0.2798
two proton bends 0.1 eV: n factor = 1.1690
H2 vibration 0.54 eV: excited weight = 2.91e-05
film = 50 nm; D0 = 1.0e-03 cm^2/s; barrier = 1.0 eV
diffusion time 600 K, 300 K = 6.27, 1.57e+09 s
quench 0.01 Torr: total H = 2.731e+16, n = 2.572e+16 cm^-3, ionized = 0.942
quench 1 Torr: total H = 8.811e+16, n = 7.469e+16 cm^-3, ionized = 0.848
quench 100 Torr: total H = 2.961e+17, n = 1.999e+17 cm^-3, ionized = 0.675
mean slope after quench, 0.01 to 100 Torr = 0.2226
tests ok
```
